# Kumagai-Oba Site-Potential Alignment for Relaxed Charged Defects in Anisotropic Supercells

## Definitions and conventions

A supercell with lattice vectors $\mathbf R$, reciprocal vectors $\mathbf G$ and volume $\Omega$ holds one defect of charge $q$, counted in units of the elementary charge. A uniform background of charge $-q$ makes the cell neutral. The atoms are relaxed with the cell held fixed. The raw energy is

$$E_{\rm raw}=E_{\rm cell}[\text{defect},q]-E_{\rm cell}[\text{bulk}].$$

The wanted quantity is its limit for an infinitely large cell. Reservoir and Fermi-level terms turn this limit into a formation energy. They do not depend on cell size if they refer to the bulk crystal, and are left out here.

$V$ is the electrostatic potential of a positive test charge, with zero average over the cell in both the bulk and the defect calculation. A code that reports the potential energy of an electron needs a change of sign. With energies in eV, potentials in V and lengths in nm, the Coulomb constant is $k=e/(4\pi\varepsilon_{\rm vac})\times10^{9}\,\mathrm{nm/m}=1.44$ V nm. The relative static dielectric tensor $\boldsymbol\varepsilon$ includes electrons and ions.

## The first fault: the defect sees its images

Taking $E_{\rm raw}$ as the answer counts the interaction of the defect with its copies and with the background. Far from the defect, assume linear response. Let $\rho$ denote the defect charges and $x$ the ionic displacements, and write the energy as

$$U=\tfrac12\rho A\rho-\rho Bx+\tfrac12xKx .$$

Here $A$ is the interaction screened by electrons, $B$ the coupling and $K$ the ionic stiffness. Relaxation requires $Kx=B^{T}\rho$. Inserting this gives

$$U=\tfrac12\rho\,(A-BK^{-1}B^{T})\,\rho=\tfrac12\rho V,\qquad V=A\rho-Bx .$$

The relaxed energy is thus half of charge times fully screened potential. With clamped ions only $A$ would remain, and the electronic tensor would be the right one.

For a unit point charge the lattice potential $\varphi$ obeys

$$\nabla\cdot\boldsymbol\varepsilon\nabla\varphi=-4\pi\Big[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1\Omega\Big],\qquad \varphi_{\mathbf G}=\frac{4\pi}{\Omega\,\mathbf G\cdot\boldsymbol\varepsilon\mathbf G}\quad(\mathbf G\ne0).$$

The Fourier sum converges slowly. Multiply each term by $e^{-\mathbf G\cdot\boldsymbol\varepsilon\mathbf G/4\eta^2}$ and sum the remainder in real space. The remainder of one charge has the transform $4\pi(1-e^{-\mathbf k\cdot\boldsymbol\varepsilon\mathbf k/4\eta^2})/\mathbf k\cdot\boldsymbol\varepsilon\mathbf k$. The substitution $\mathbf p=\boldsymbol\varepsilon^{1/2}\mathbf k$ makes it isotropic, with $d^3k=d^3p/\sqrt{\det\boldsymbol\varepsilon}$ and the conjugate length $s=\sqrt{\mathbf r\cdot\boldsymbol\varepsilon^{-1}\mathbf r}$. Its inverse transform is $\mathrm{erfc}(\eta s)/(s\sqrt{\det\boldsymbol\varepsilon})$. At $\mathbf k\to0$ the transform tends to $\pi/\eta^2$, so the real-space sum has the average $\pi/(\Omega\eta^2)$, which must be subtracted:

$$\varphi(\mathbf r)=\sum_{\mathbf R}\frac{\mathrm{erfc}(\eta s_{\mathbf R})}{s_{\mathbf R}\sqrt{\det\boldsymbol\varepsilon}}+\frac{4\pi}{\Omega}\sum_{\mathbf G\neq0}\frac{e^{-\mathbf G\cdot\boldsymbol\varepsilon\mathbf G/4\eta^2}}{\mathbf G\cdot\boldsymbol\varepsilon\mathbf G}\cos\mathbf G\cdot\mathbf r-\frac{\pi}{\Omega\eta^2},$$

where $s_{\mathbf R}$ is $s$ evaluated at $\mathbf r-\mathbf R$. At the charge, its own singular term $1/(s\sqrt{\det\boldsymbol\varepsilon})$ is removed. Since $[\mathrm{erfc}(\eta s)-1]/s\to-2\eta/\sqrt\pi$, the value $\varphi_0$ is the same expression at $\mathbf r=0$ with the $\mathbf R=0$ term replaced by $-2\eta/\sqrt{\pi\det\boldsymbol\varepsilon}$.

The background contributes $\tfrac12\int(-q/\Omega)V\,d^3r=0$, because $V$ averages to zero. The periodic energy therefore exceeds the isolated one by $\tfrac12q^2k\varphi_0$, and the point-charge correction is

$$E_{\rm PC}=-\tfrac12q^2k\varphi_0 .$$

If all cell edges are scaled by $\lambda$, $\varphi_0$ scales as $1/\lambda$. In the cells treated below $\varphi_0$ is negative and the correction positive.

## The second fault: the defect is not a point

The finite extent of a charge can shift the far potential, because the cell average is pinned to zero. A solvable case fixes the sign and the factor. Give the charge the form factor $f(\mathbf k)=e^{-\tau\kappa/2}$ with $\kappa=\mathbf k\cdot\boldsymbol\varepsilon\mathbf k$, a Gaussian that is spherical in the metric of $\boldsymbol\varepsilon$.

The periodic potential of this charge minus that of a point charge is

$$\frac{4\pi kq}{\Omega}\sum_{\mathbf G\ne0}\frac{f-1}{\kappa}e^{i\mathbf G\cdot\mathbf r}.$$

By Poisson summation, the sum including $\mathbf G=0$ is a sum of localized functions, one around each image, and is negligible far from all of them. The missing term has $(f-1)/\kappa\to-\tau/2$. Leaving it out adds the constant

$$C=\frac{2\pi kq\tau}{\Omega}.$$

The energy contains $f^2$ instead of $f$. Smeared minus point energy, per cell, is

$$\frac{2\pi kq^2}{\Omega}\sum_{\mathbf G\ne0}\frac{f^2-1}{\kappa}.$$

Poisson summation gives the same difference for isolated charges, plus negligible overlap terms, minus the missing $\mathbf G=0$ term. Now $(f^2-1)/\kappa\to-\tau$, so the periodic difference exceeds the isolated one by $2\pi kq^2\tau/\Omega=qC$. The infinite self-energy of the point charge cancels between the two. Hence

$$E_{\rm isolated}-E_{\rm periodic}=E_{\rm PC}-qC .$$

The factor is $q$, not $q/2$: squaring the form factor doubles the coefficient of $\kappa$.

The charge has the variance $\tau\varepsilon_{jj}$ along principal axis $j$, so its mean width $w$ is defined by $w^2=\tau\,\mathrm{tr}\,\boldsymbol\varepsilon/3$. For $w=0.12$ nm in a $3\times3\times3$ cell of the oxide described below, $E_{\rm PC}=0.3544$ eV and $-qC=-0.0094$ eV. Their sum, 0.3450 eV, agrees with the difference between the isolated energy found by quadrature and the periodic sum.

With the origin at its centre of charge, a general localized charge has $f\simeq1-\tfrac12\mathbf k\cdot M\mathbf k$, and unless $M$ is proportional to $\boldsymbol\varepsilon$, $\mathbf k\cdot M\mathbf k/\kappa$ depends on direction as $\mathbf k\to0$. One constant then no longer holds all the information. A Gaussian that is round in real space is such a case in an anisotropic medium. For the same cell and width, the correction then misses the required energy by 0.13 meV when sampled at the far lattice sites, against an alignment term of 9.5 meV. The miss depends on the sample: random points beyond the inscribed sphere defined below give about 0.2 meV.

For a real defect $\tau$ is unknown, but $C$ can be read from the far potential. That is the purpose of the alignment.

## The third fault: atoms have moved

The naive reading compares $V_{\rm def}$ and $V_{\rm bulk}$ at a fixed point. If the surrounding atoms have moved rigidly by $\mathbf u$, then $V_{\rm def}(\mathbf r)\simeq V_{\rm bulk}(\mathbf r-\mathbf u)$, and the difference contains $-\mathbf u\cdot\nabla V_{\rm bulk}$. This gradient is large near ionic cores, and the term says nothing about the macroscopic potential.

Following an atom from its bulk position $\mathbf r_i^0$ to $\mathbf r_i=\mathbf r_i^0+\mathbf u_i$ removes the rigid part. The useful difference is

$$\Delta V_i=V_{\rm def}(\mathbf r_i)-V_{\rm bulk}(\mathbf r_i^0).$$

A relative displacement $\mathbf d$ of the sublattices can still add a term $\mathbf g_i\cdot\mathbf d$. At a site with inversion symmetry, as in rocksalt, $\mathbf g_i=0$. In another centrosymmetric crystal, inversion partners have opposite $\mathbf g_i$ for a polar displacement, such as a uniform field produces, and cancel in the average if the field hardly varies between them. The effects of displacements that are even under inversion need not cancel. Without inversion symmetry this argument gives no cancellation. Strain, and gradients of the polarization, can also leave offsets that differ between species.

## The fourth fault: one far point is a poor sample

The point-charge potential varies across the whole cell, so it must be evaluated at the same sites and subtracted. Doing this site by site also shows the scatter of the residuals. Their average gives the alignment:

$$\Delta V=\Big\langle\Delta V_i-qk\varphi(\mathbf r_i)\Big\rangle_{\rm far},\qquad E_{\rm corr}=E_{\rm PC}-q\,\Delta V .$$

Far sites lie outside the sphere inscribed in the Wigner-Seitz cell centred on the defect. A point belongs to that cell if $\mathbf r\cdot\mathbf R\le R^2/2$ for every $\mathbf R$, so each bounding plane lies at distance $R/2$. Let $\mathbf R_1$ be a shortest nonzero lattice vector. Its plane is the nearest, and its foot point $\mathbf R_1/2$ belongs to the cell, because $\mathbf R_1\cdot\mathbf R/2\le R_1R/2\le R^2/2$. Thus

$$R_{\rm in}=\tfrac12\min_{\mathbf R\neq0}|\mathbf R| .$$

Half the smallest distance between opposite faces of the parallelepiped is the same length in a rectangular cell, but can be smaller in an oblique one. For the primitive fcc cell of a unit cube it is 0.289, while $R_{\rm in}=0.354$.

The calculation then runs as follows.

1. Relax the defect in the fixed cell and store its energy, positions and site potentials. Store the site potentials of a perfect cell of the same size, computed with the same settings.
2. Match atoms by identity and form $\Delta V_i$. Added or removed atoms have no partner and are omitted.
3. Take each relaxed position relative to the defect, using its nearest periodic image, and keep those beyond $R_{\rm in}$.
4. Evaluate $\varphi_0$ and $\varphi(\mathbf r_i)$ with the static tensor. Changing $\eta$ must leave both unchanged.
5. Average the residuals and add $E_{\rm PC}-q\Delta V$ to $E_{\rm raw}$.
6. Inspect the scatter of the residuals and repeat with a larger cell. A trend with distance can mean that the tensor, the charge state or the assumed localization is wrong, or that the cell is too small for the strain around the defect to have died out.

## A relaxed oxygen vacancy

The example is a vacancy with $q=+2$ in a rocksalt oxide. Ions of charge $\pm2$ interact in a uniform electronic medium with $\varepsilon_\infty=3.4$, and nearest neighbours repel with a Born-Mayer term. In-plane tension of 1% gives $a=0.5191$ nm; energy minimization gives $c=0.5114$ nm.

The ionic response follows from the stiffness $K$ of the relative sublattice displacement $d$ at zero macroscopic field. A field $F$ gives $Kd=ZF$ and, with primitive volume $\Omega_p=a^2c/4$, the polarization $Zd/\Omega_p$. Therefore

$$\varepsilon=\varepsilon_\infty+\frac{4\pi kZ^2}{\Omega_pK}.$$

With $\Omega_p=0.03446$ nm³ and $K_{xx}=168.5$ eV/nm², $\varepsilon_{xx}=3.4+12.5=15.9$. With $K_{zz}=219.2$ eV/nm², $\varepsilon_{zz}=3.4+9.6=13.0$.

Cells of $n\times n\times n$ conventional cells were relaxed with the mirror planes of the vacancy kept; stability against lower symmetry was not examined. For $n=3$,

$$E=6.294+0.354-2(-0.0063)=6.661\ \text{eV}.$$

This is the model energy for removing an O²⁻ ion to infinite separation within the electronic medium. It is not a formation energy.

An estimate of the infinite-cell limit that does not use the correction comes from the raw energies at $n=4,6,8$, solved for $E_\infty+A/n+B/n^3$. It gives $E_\infty=6.658$ eV and $A=-1.074$ eV. The point-charge formula, with $\boldsymbol\varepsilon$ from the bulk calculation, predicts $A=-nE_{\rm PC}=-1.063$ eV, which differs by 1%. This supports static screening in the relaxed energy.

Errors relative to this $E_\infty$, in meV, are:

| $n$ | raw | with $E_{\rm PC}$ | with $E_{\rm PC}-q\Delta V$ |
|---|---:|---:|---:|
| 2 | −517 | 14 | 23 |
| 3 | −364 | −9 | 3 |
| 4 | −272 | −6 | −4 |
| 8 | −135 | −2 | −2 |

The point-charge term does most of the work here. With the far sites chosen as above, alignment helps at $n=3$ and $n=4$ but makes $n=2$ worse, where only 36 sites are far and all lie on the cell boundary. Only the result at $n=3$ is robust: its error stays within 5 meV for sampling radii from 0.9 to 1.2 $R_{\rm in}$. The residuals scatter by 46, 15 and 5 mV at $n=2,3,4$, more than their mean. One site on the $c$ axis lies exactly at $R_{\rm in}$ and is excluded; including it at $n=2$ brings $\Delta V$ to −0.05 mV and the error back to 14 meV. At $n=4$ the gain vanishes for radii of 1.1 to 1.2 $R_{\rm in}$. The values of $\Delta V$ at $n=2,3,4$ are −4.2, −6.3 and −1.2 mV, which do not follow a simple $1/\Omega$ law; nor do the larger cells, where $n^3\Delta V$ is about −77, −65 and −46 mV at $n=4,6,8$. The species averages are also sensitive. At $n=2$, Sr and O give +5.8 and −14.2 mV. At $n=3$, adding the one Sr site at $R_{\rm in}$ moves the Sr average to −7.6 mV, whereas without it the far Sr and O averages are both −6.3 mV.

Elastic interaction between images in a fixed cell is expected to leave a term of order $1/\Omega$, which this scheme does not remove. The corrected energies do not isolate it. They rise by 1.64 meV from $n=4$ to 6 and by 0.65 meV from 6 to 8, a ratio of 2.5, whereas a pure $1/n^3$ term would give 4.1. The ratio is not well determined: moving the sampling radius at $n=4$ from $R_{\rm in}$ to $1.2R_{\rm in}$ changes the corrected energy by 3 meV, more than the rise itself. The fit has as many unknowns as data, so differences of a few meV from $E_\infty$ should not be over-read. Holding $A$ at the point-charge value gives $E_\infty=6.657$ eV, and a fit to $n=3,4,6,8$ with an added $1/n^5$ term gives 6.656 eV and $A=-1.060$ eV. Either choice raises every entry of the table by about 1 meV, roughly half or more of the corrected entries at $n=8$.

## Using the wrong dielectric tensor

In the $n=6$ cell, the far residuals scatter by 1.3 mV with the static tensor and by 31 mV with the electronic constant. The relaxed site potentials therefore follow static screening in this model.

At $n=3$ the electronic constant gives $E_{\rm PC}=1.551$ eV and $\Delta V=0.198$ V. The correction becomes $1.5507-2(0.1983)=1.154$ eV, instead of 0.367 eV. Alignment takes back part of the excess, but the final energy is still 0.79 eV higher than with the static tensor.

A smaller error shows the same partial compensation. Raising every component of $\boldsymbol\varepsilon$ by 10% divides $E_{\rm PC}$ by 1.1, a change of $-0.354/11=-0.032$ eV. The full correction changes by −0.021 eV, so the alignment returns 0.011 eV.

## Relation to a gate stack

The lattice parameter and permittivity are roughly those of an epitaxial SrO interlayer on silicon. The model crystal is too soft, however, with elastic constants of roughly half the measured ones or less. Its relaxation energies and displacements illustrate the method and are not predictions for SrO. The 1% strain is well below the full lattice mismatch of several percent and stands for a partly relaxed film. The nearest Sr ions move outward by 0.026 nm in the plane, about 10% of the bond length, so the response near the vacancy is not small. The model has no electronic defect level and cannot show whether the charge stays localized. If it spreads through the cell, as for a carrier in a band, the separation into a localized charge and a far region fails.

A device also breaks the assumption of an infinite bulk crystal. Consider ideal metal electrodes on both faces of a film of thickness $t$, with the charge at mid-plane. Images of charge $(-1)^mq$ lie at distances $mt$ on both sides. Along the film normal, $\sqrt{\det\boldsymbol\varepsilon}=\varepsilon_{xx}\sqrt{\varepsilon_{zz}}$ and $s=|z|/\sqrt{\varepsilon_{zz}}$, so a unit charge has the potential $k/(\varepsilon_{xx}|z|)$. With the factor one half for induced charge,

$$E_{\rm electrode}=\frac q2\,2\sum_{m=1}^{\infty}\frac{(-1)^mkq}{\varepsilon_{xx}mt}=-\frac{kq^2\ln2}{\varepsilon_{xx}t}.$$

For $t=3$ nm this is −0.084 eV, larger than every error left by the full correction in the table. It is a physical energy of the device and must be added after the artificial images are removed. The number describes the metal limit. Silicon on one side screens less completely, and without free carriers its permittivity of about 12 is below that of this oxide, so that side would slightly raise the energy instead of lowering it. A field of 1 MV/cm inside the oxide, or 0.1 V/nm, further changes the energy of the $+2$ vacancy by 0.2 eV per nm of depth. At that field, the position of the vacancy in the film matters more than the last few meV of the supercell correction.

The remaining cell sizes and intermediate values are in the numerical output below.

## Numbers as computed

```
Inputs: a0 0.514 nm, strain 1.0 %, ion charge 2 e, q +2 e
Inputs: electronic eps 3.4, Born-Mayer length 0.0285 nm, prefactor 1755.8 eV
Coulomb constant 1.439965 eV nm
Film lattice: a 0.51914 nm, c 0.51141 nm
Polar-mode stiffness: xx 168.50, zz 219.18 eV/nm^2
Static eps: xx 15.866, zz 12.984
fcc cell, unit cube edge: inscribed radius 0.3536, half face spacing 0.2887
Smeared charge: width 0.12 nm, cell 3x3x3
 metric: needed 0.345029, E_PC 0.354424, -q DeltaV -0.009395, error 1.57e-11 eV
 round: needed 0.345103, E_PC 0.354424, -q DeltaV -0.009452, error -1.31e-04 eV
Relaxed vacancy, energies in eV, DeltaV in V, radius in nm
 n sites radius far   E_raw     E_PC    DeltaV   E_corrected
 2    63 0.5114    36   6.14014  0.53164  -0.00421   6.68020
 3   215 0.7671   122   6.29395  0.35442  -0.00628   6.66094
 4   511 1.0228   260   6.38544  0.26582  -0.00121   6.65367
 6  1727 1.5342   848   6.47750  0.17721  -0.00030   6.65531
 8  4095 2.0457  1992   6.52288  0.13291  -0.00009   6.65596
Raw fit, n=4,6,8: E_inf 6.65757, A -1.07388, B -0.23406 eV
Point-charge prediction of A: -1.06327 eV, fit/prediction 1.0100
Errors against E_inf (eV): n, raw, with E_PC only, with full correction
 2  -0.51743   0.01421   0.02263
 3  -0.36362  -0.00919   0.00337
 4  -0.27213  -0.00631  -0.00390
 6  -0.18006  -0.00285  -0.00226
 8  -0.13469  -0.00178  -0.00161
Nearest Sr outward shift, n=8: in-plane 0.02577 nm, out-of-plane 0.02304 nm
n=3 far Sr: mean residual -0.00625 V, sites 69
n=3 far O: mean residual -0.00632 V, sites 53
n=6 far-site scatter: static eps 0.00126 V, electronic eps 0.03082 V
n=3 with electronic eps by mistake: E_PC 1.55074 eV, DeltaV 0.19827 V, E_corrected 7.44815 eV
Neglected: 10 % larger eps changes n=3 correction by -0.02117 eV
Neglected: metal electrodes, 3 nm film, mid-plane: -0.0839 eV
Neglected: gate field 1 MV/cm shifts energy by 0.200 eV per nm depth
```
